# Why GaN-to-silicon Johnson ratios of 27.5 and 756 agree: verification in Python

```python
"""Johnson figures of merit for GaN and silicon.
Result under test: V_m*f_T = J = E_c*v/(2 pi) and P_m*X_c*f_T^2 = J^2,
so the GaN-to-silicon ratios are 27.5 and 27.5^2 = 756.25.
E_c critical field, v carrier velocity, V_m peak voltage, f_T cutoff frequency,
P_m = V_m*I_m peak voltage times peak current, X_c capacitive reactance at f_T.
All internal quantities are in SI units.
"""
from fractions import Fraction
import numpy as np
from scipy.constants import epsilon_0, pi
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

MV_CM = 1e8      # V/m in one MV/cm
CM_S = 1e-2      # m/s in one cm/s
UM = 1e-6

materials = {
    "GaN": dict(field=3.3 * MV_CM, velocity=2.5e7 * CM_S, eps=8.9, kappa=200.0),
    "Si": dict(field=0.3 * MV_CM, velocity=1.0e7 * CM_S, eps=11.7, kappa=150.0),
}


def close(a, b, tol=1e-8):
    return abs(a - b) <= tol * abs(b)


def johnson(field, velocity):
    return field * velocity / (2 * pi)


def unit_gain_frequency(length, velocity):
    """Root of (output current)/(current charging the carriers in transit) = 1."""
    charge_per_current = length * quad(lambda u: 1 / velocity, 0, 1)[0]

    def log_gain(log_f):
        return -np.log(2 * pi * 10**log_f * charge_per_current)
    return 10 ** brentq(log_gain, 7, 14, xtol=1e-13)


# Products from geometry: length, area and permittivity must all drop out.
for m in materials.values():
    J = johnson(m["field"], m["velocity"])
    for length, area, eps in [(0.3*UM, 50*UM**2, 5.0), (1*UM, 400*UM**2, 9.0),
                              (4*UM, 90*UM**2, 12.0)]:
        voltage = length * quad(lambda u: m["field"], 0, 1)[0]
        triangle = length * quad(lambda u: m["field"] * (1 - u), 0, 1)[0]
        f_t = unit_gain_frequency(length, m["velocity"])
        plate_charge = eps * epsilon_0 * m["field"] * area
        current = plate_charge / (length / m["velocity"])
        reactance = 1 / (2 * pi * f_t * eps * epsilon_0 * area / length)
        assert close(voltage * f_t, J)
        assert close(triangle * f_t, J / 2)
        assert close(voltage * current * reactance * f_t**2, J**2)

# Exact arithmetic with the stated decimal data.
ratio_exact = (Fraction("3.3") / Fraction("0.3")) * (Fraction("2.5") / 1)
square_exact = ratio_exact**2
assert ratio_exact == Fraction("27.5") and round(square_exact) == 756

# Two devices with equal cutoff frequency and equal reactance.
f_target, x_target = 20e9, 500.0
devices = {}
for name, m in materials.items():
    length = m["velocity"] / (2 * pi * f_target)
    voltage = m["field"] * length
    current = voltage / x_target
    capacitance = 1 / (2 * pi * f_target * x_target)
    area = capacitance * length / (m["eps"] * epsilon_0)
    assert close(unit_gain_frequency(length, m["velocity"]), f_target)
    # Gauss's law: field change produced by the mobile charge at peak current.
    mobile_charge = current * length / m["velocity"]
    field_change = mobile_charge / (m["eps"] * epsilon_0 * area)
    assert close(field_change, m["field"])
    radius = np.sqrt(area / pi)
    r_heat = 1 / (2 * pi * m["kappa"] * radius)
    r_numeric = quad(lambda u: 1 / u**2, 1, np.inf)[0] / (2*pi*m["kappa"]*radius)
    assert close(r_heat, r_numeric)
    devices[name] = dict(length=length, voltage=voltage, current=current,
                         area=area, power=voltage * current, r_heat=r_heat,
                         field_change=field_change)
gan, si = devices["GaN"], devices["Si"]
voltage_ratio = gan["voltage"] / si["voltage"]
power_ratio = gan["power"] / si["power"]
assert close(voltage_ratio, float(ratio_exact))
assert close(power_ratio, float(square_exact))

# Counterexample: equal cutoff frequency and equal area, reactances left free.
common_area = 100 * UM**2
area_power = {}
for name, m in materials.items():
    d = devices[name]
    charge = m["eps"] * epsilon_0 * m["field"] * common_area
    area_power[name] = d["voltage"] * charge * m["velocity"] / d["length"]
equal_area_ratio = area_power["GaN"] / area_power["Si"]
g, s = materials["GaN"], materials["Si"]
formula = (g["eps"]/s["eps"]) * (g["field"]/s["field"])**2 * g["velocity"]/s["velocity"]
assert close(equal_area_ratio, formula)
assert abs(equal_area_ratio / power_ratio - 1) > 0.1

# Avalanche in silicon at uniform field: rough coefficients a*exp(-b/E).
A_N, B_N = 7.0e7, 1.23 * MV_CM     # electrons, 1/m and V/m
A_P, B_P = 1.6e8, 2.0 * MV_CM      # holes, 1/m and V/m


def ionization(field):
    return A_N * np.exp(-B_N / field), A_P * np.exp(-B_P / field)


def breakdown_length(field):
    alpha, beta = ionization(field)
    return np.log(alpha / beta) / (alpha - beta)


si_field = brentq(lambda e: breakdown_length(e) / si["length"] - 1,
                  0.25 * MV_CM, 0.4 * MV_CM)
alpha, beta = ionization(si_field)
solution = solve_ivp(lambda u, j: si["length"] * ((alpha - beta) * j + beta),
                     (0, 1), [0.0], rtol=1e-9, atol=1e-11)
assert close(solution.y[0, -1], 1.0, 1e-6)   # integration tolerance


def changed_ratio(gan_velocity=g["velocity"], silicon_field=s["field"]):
    return johnson(g["field"], gan_velocity) / johnson(silicon_field, s["velocity"])


print("Inputs and figures of merit")
for name, m in materials.items():
    J = johnson(m["field"], m["velocity"]) / 1e12
    print(f"{name}: critical field {m['field']/MV_CM:.1f} MV/cm, "
          f"velocity {m['velocity']/CM_S:.1e} cm/s")
    print(f"{name}: J = {J:.4f} THz V, J^2 = {J*J:.4f} (THz V)^2")
    print(f"{name}: rough relative permittivity {m['eps']:.1f}, "
          f"rough thermal conductivity {m['kappa']:.0f} W/(m K)")
print(f"field ratio = {g['field']/s['field']:.1f}, "
      f"velocity ratio = {g['velocity']/s['velocity']:.1f}")
print(f"ratio of J = {ratio_exact} = {float(ratio_exact):.1f}")
print(f"ratio of J^2 = {square_exact} = {float(square_exact):.2f}, "
      f"rounded {round(square_exact)}")
print(f"Example: f_T = {f_target/1e9:.0f} GHz, X_c = {x_target:.0f} ohm")
for name, d in devices.items():
    print(f"{name}: length {d['length']/UM:.3f} um, transit time "
          f"{d['length']/materials[name]['velocity']*1e12:.3f} ps")
    print(f"{name}: V_m {d['voltage']:.2f} V, I_m {d['current']:.4f} A, "
          f"P_m {d['power']:.3f} W")
    print(f"{name}: area {d['area']/UM**2:.1f} um^2, field change by "
          f"mobile charge {d['field_change']/MV_CM:.2f} MV/cm")
print(f"voltage ratio {voltage_ratio:.1f}, power ratio {power_ratio:.2f}")
print(f"power ratio at equal f_T and equal area = {equal_area_ratio:.1f}")
print("Neglected effects, one at a time")
for name, d in devices.items():
    print(f"{name}: V_m with triangular field = {d['voltage']/2:.2f} V")
slow = 1.5e7 * CM_S
r = changed_ratio(gan_velocity=slow)
print(f"GaN velocity {slow/CM_S:.1e} cm/s: ratios {r:.1f} and {r*r:.0f}")
fall = 0.15
r = changed_ratio(gan_velocity=(1 - fall) * g["velocity"])
print(f"GaN velocity {100*fall:.0f}% lower when hot: ratios {r:.1f} and {r*r:.0f}")
print(f"Si rough electron ionization: a {A_N/100:.1e} 1/cm, b {B_N/MV_CM:.2f} MV/cm")
print(f"Si rough hole ionization: a {A_P/100:.1e} 1/cm, b {B_P/MV_CM:.2f} MV/cm")
print(f"Si at its breakdown field: alpha {alpha/100:.3e} 1/cm, "
      f"beta {beta/100:.3e} 1/cm")
r = changed_ratio(silicon_field=si_field)
print(f"Si breakdown field at example length {si_field/MV_CM:.3f} MV/cm: "
      f"ratios {r:.1f} and {r*r:.0f}")
for e in (0.25, 0.35):
    r = changed_ratio(silicon_field=e * MV_CM)
    print(f"Si field {e:.2f} MV/cm: ratios {r:.1f} and {r*r:.0f}")
allowed_rise = 150.0
for name, d in devices.items():
    heat = d["power"] / 4
    print(f"{name}: bias heat {heat:.3f} W, thermal resistance "
          f"{d['r_heat']:.1f} K/W, linear rise {heat*d['r_heat']:.3g} K")
    print(f"{name}: heat allowed for {allowed_rise:.0f} K rise = "
          f"{allowed_rise/d['r_heat']:.2f} W")
print("success")
```

Printed output:

```
Inputs and figures of merit
GaN: critical field 3.3 MV/cm, velocity 2.5e+07 cm/s
GaN: J = 13.1303 THz V, J^2 = 172.4043 (THz V)^2
GaN: rough relative permittivity 8.9, rough thermal conductivity 200 W/(m K)
Si: critical field 0.3 MV/cm, velocity 1.0e+07 cm/s
Si: J = 0.4775 THz V, J^2 = 0.2280 (THz V)^2
Si: rough relative permittivity 11.7, rough thermal conductivity 150 W/(m K)
field ratio = 11.0, velocity ratio = 2.5
ratio of J = 55/2 = 27.5
ratio of J^2 = 3025/4 = 756.25, rounded 756
Example: f_T = 20 GHz, X_c = 500 ohm
GaN: length 1.989 um, transit time 7.958 ps
GaN: V_m 656.51 V, I_m 1.3130 A, P_m 862.022 W
GaN: area 401.8 um^2, field change by mobile charge 3.30 MV/cm
Si: length 0.796 um, transit time 7.958 ps
Si: V_m 23.87 V, I_m 0.0477 A, P_m 1.140 W
Si: area 122.3 um^2, field change by mobile charge 0.30 MV/cm
voltage ratio 27.5, power ratio 756.25
power ratio at equal f_T and equal area = 230.1
Neglected effects, one at a time
GaN: V_m with triangular field = 328.26 V
Si: V_m with triangular field = 11.94 V
GaN velocity 1.5e+07 cm/s: ratios 16.5 and 272
GaN velocity 15% lower when hot: ratios 23.4 and 546
Si rough electron ionization: a 7.0e+05 1/cm, b 1.23 MV/cm
Si rough hole ionization: a 1.6e+06 1/cm, b 2.00 MV/cm
Si at its breakdown field: alpha 2.265e+04 1/cm, beta 6.042e+03 1/cm
Si breakdown field at example length 0.358 MV/cm: ratios 23.0 and 530
Si field 0.25 MV/cm: ratios 33.0 and 1089
Si field 0.35 MV/cm: ratios 23.6 and 556
GaN: bias heat 215.505 W, thermal resistance 70.4 K/W, linear rise 1.52e+04 K
GaN: heat allowed for 150 K rise = 2.13 W
Si: bias heat 0.285 W, thermal resistance 170.1 K/W, linear rise 48.5 K
Si: heat allowed for 150 K rise = 0.88 W
success
```
